**Divergent exchange-correlation kernel of a model insulator**

The program computes the head $F_{EE}/q^2$ of the kernel that links Kohn-Sham and exact static response, with $F=M^{-1}-M_s^{-1}$. Here $M$ and $M_s$ are the interacting and Kohn-Sham response matrices per cell to a uniform field and a staggered site potential. The model is a half-filled chain with alternating hopping and on-site repulsion, for which the exact Kohn-Sham potential is constant. The program asserts agreement of the many-electron code with orbital sums at zero repulsion, of the long Kohn-Sham ring with band integrals, and of the ring polarizability with that of open chains in a finite field. It also asserts that the small-$q$ density response gives a $1/q^2$ head within 25% of $F_{EE}$, and that a finite kernel head has no effect in that limit. The output shows $F_{EE}\approx471$ eV/nm², and $\varepsilon_\infty$ of 4.40 for the Kohn-Sham response alone, 2.73 with the regular part of the kernel and 2.17 with the full kernel. The last lines size neighbour repulsion, unequal bonds, sigma electrons, temperature and field strength.

## Check in Python

```python
# RESULT UNDER TEST: in an insulator the exact exchange-correlation kernel has a
# head F_EE/q^2 with F = inv(M) - inv(M_s); a local kernel has no such term.
# M (exact) and M_s (Kohn-Sham) are static response matrices per cell to the
# potential energy lam_E*X + lam_G*G:  d<A_a> = -sum_b M_ab lam_b, where
# X = sum of electron positions, G = (even minus odd) site occupation.
# Model: half-filled chain, hoppings t1,t2 in turn, on-site repulsion U,
# optional neighbour repulsion V. Lengths in nm, energies in eV.
# The macroscopic Coulomb field is treated apart: eps = 1 + e^2 M_EE/(eps0 Omega).
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import csr_matrix
from scipy.sparse.linalg import LinearOperator, eigsh

t1, t2, U = 3.3, 1.7, 6.0
cell, area = 0.25, 0.15
d = cell / 2
coul = const.e / const.epsilon_0 * 1e9 / (cell * area)   # e^2/(eps0 Omega), eV/nm^2
rng = np.random.default_rng(1)
inv = np.linalg.inv


def chain(L, phase):
    """Hopping matrix h and commutator [h, x]; phase None means open ends."""
    h = np.zeros((L, L), complex)
    c = np.zeros((L, L), complex)
    for j in range(L if phase is not None else L - 1):
        i = (j + 1) % L
        amp = -(t1 if j % 2 == 0 else t2)
        if i == 0:
            amp = amp * np.exp(1j * phase)
        h[i, j], h[j, i] = amp, np.conj(amp)
        c[i, j], c[j, i] = -d * amp, d * np.conj(amp)
    if np.abs(h.imag).max() < 1e-12:
        h, c = h.real.copy(), c.real.copy()
    return h, c


def basis(L, n):
    states = [sum(1 << i for i in s) for s in combinations(range(L), n)]
    occ = np.array([[(s >> i) & 1 for i in range(L)] for s in states], float)
    return states, occ


def lift(h, states):
    """Matrix of sum h_ij c+_i c_j among many-fermion states of one spin."""
    index = {s: k for k, s in enumerate(states)}
    pairs = [(int(i), int(j)) for i, j in np.argwhere(np.abs(h) > 0)]
    row, col, val = [], [], []
    for k, s in enumerate(states):
        for i, j in pairs:
            if (s >> j) & 1 and not (s >> i) & 1:
                lo, hi = min(i, j), max(i, j)
                between = (s >> (lo + 1)) & ((1 << (hi - lo - 1)) - 1)
                row.append(index[s ^ (1 << i) ^ (1 << j)])
                col.append(k)
                val.append(h[i, j] * (-1) ** bin(between).count("1"))
    return csr_matrix((val, (row, col)), shape=(len(states),) * 2)


def ground(h, u, v=0.0, site=None, n_up=None):
    """Ground state of the interacting chain by sparse diagonalization."""
    L = len(h)
    su, ou = basis(L, L // 2 if n_up is None else n_up)
    sd, od = basis(L, L // 2)
    ku, kd = lift(h, su), lift(h, sd)
    diag = u * ou @ od.T
    if v:
        nu, nd = np.roll(ou, -1, axis=1), np.roll(od, -1, axis=1)
        diag = diag + v * ((ou * nu).sum(1)[:, None] + (od * nd).sum(1)[None, :]
                           + ou @ nd.T + nu @ od.T)
    if site is not None:
        diag = diag + (ou @ site)[:, None] + (od @ site)[None, :]
    shape = diag.shape

    def act(y):
        y = y.reshape(shape)
        return (ku @ y + (kd @ y.T).T + diag * y).ravel()

    size = diag.size
    op = LinearOperator((size, size), matvec=act, dtype=h.dtype)
    start = rng.standard_normal(size).astype(h.dtype)
    e, g = eigsh(op, k=1, which="SA", v0=start, tol=1e-11)
    return float(np.real(e[0])), g[:, 0], act, su, ou


def solve(act, e0, g, b):
    """Conjugate gradients for (H - E0) x = b, orthogonal to the ground state."""
    b = b - g * np.vdot(g, b)
    x, r, p = np.zeros_like(b), b.copy(), b.copy()
    rr = np.vdot(r, r).real
    stop = 1e-16 * rr
    for _ in range(1000):
        hp = act(p) - e0 * p
        hp = hp - g * np.vdot(g, hp)
        a = rr / np.vdot(p, hp).real
        x = x + a * p
        r = r - a * hp
        new = np.vdot(r, r).real
        if new <= stop:
            return x
        p = r + new / rr * p
        rr = new
    raise RuntimeError("linear solver did not converge")


def ring(cells, u, v, phase, with_sites=True):
    """Response matrix M, site response chi_jk (k = 0, 1), density, energy."""
    L = 2 * cells
    h, c = chain(L, phase)
    e0, g, act, states, occ = ground(h, u, v)
    m = len(states)
    y = g.reshape(m, m)
    cm = lift(c, states)
    xg = solve(act, e0, g, (cm @ y + (cm @ y.T).T).ravel())
    number = [(occ[:, j][:, None] + occ[:, j][None, :]).ravel() for j in range(L)]
    stag = sum((-1) ** j * number[j] for j in range(L))
    gg = stag * g
    gg = gg - g * np.vdot(g, gg)
    sources = [xg, gg]
    answers = [solve(act, e0, g, s) for s in sources]
    M = np.array([[2 * np.vdot(a, b).real / cells for b in answers] for a in sources])
    dens = np.array([np.vdot(g, n * g).real for n in number])
    chi = np.zeros((L, 2))
    if with_sites:
        for k in (0, 1):
            r = solve(act, e0, g, number[k] * g)
            chi[:, k] = [-2 * np.vdot(g, n * r).real for n in number]
    return M, chi, dens, e0


def averaged(cells, u, v=0.0, with_sites=True):
    """Average over boundary phases removes the leading ring-size error."""
    runs = [ring(cells, u, v, p, with_sites) for p in (0.0, np.pi / 2, np.pi)]
    w = (0.25, 0.5, 0.25)
    for r in runs:
        assert np.allclose(r[2], 1.0, atol=1e-6)   # so the KS potential is constant
    return (sum(a * r[0] for a, r in zip(w, runs)),
            sum(a * r[1] for a, r in zip(w, runs)), runs)


def orbital_response(cells, phase):
    """Same matrix M for independent electrons, from orbitals of a ring."""
    L = 2 * cells
    h, c = chain(L, phase)
    e, s = np.linalg.eigh(h)
    occ, emp = s[:, :cells], s[:, cells:]
    gap = e[cells:, None] - e[None, :cells]
    x = emp.conj().T @ c @ occ / gap
    g = emp.conj().T @ ((-1.0) ** np.arange(L)[:, None] * occ)
    return np.array([[4 * np.sum(a.conj() * b / gap).real / cells
                      for b in (x, g)] for a in (x, g)])


def ks_chi(q):
    """KS density response of the infinite chain at wave number q."""
    k = 2 * np.pi / cell * (np.arange(4000) + 0.5) / 4000
    band = lambda p: t1 * np.exp(1j * p * d) + t2 * np.exp(-1j * p * d)
    a, b = band(k), band(k - q)
    overlap = (b / abs(b)) * (a.conj() / abs(a))
    el = [(1 - overlap) / 2, (1 + overlap) / 2]
    return np.array([[-4 * np.mean(x.conj() * y / (abs(a) + abs(b)))
                      for y in el] for x in el])


def site_chi(chi, q):
    """Exact density response at q from the site response, nearest images."""
    L = len(chi)
    out = np.zeros((2, 2), complex)
    for k in (0, 1):
        for j in range(L):
            s = (j - k + L // 2) % L - L // 2
            f = np.cos(q * d * s) if s == -(L // 2) else np.exp(1j * q * d * s)
            sj, sk = (1, (-1) ** j), (1, (-1) ** k)
            out += f * chi[j, k] * np.outer(sj, sk)
    return out


def eps(M):
    return 1 + coul * M[0, 0]


# many-body machinery against orbital sums when the repulsion is switched off
free = ring(3, 0.0, 0.0, np.pi / 2, False)[0]
assert np.allclose(free, orbital_response(3, np.pi / 2), rtol=1e-5, atol=1e-8)

# KS response: long ring against band integrals, and the q^2 law
Ms = orbital_response(150, 0.0)
energy = lambda a: np.sqrt(t1**2 + t2**2 + 2 * t1 * t2 * np.cos(a))
slope = lambda a: d * (t1**2 - t2**2) / energy(a) ** 2
mean = lambda f: quad(f, 0, np.pi, epsabs=1e-12)[0] / np.pi
bandM = np.array([[mean(lambda a: slope(a)**2 / (2 * energy(a))),
                   -mean(lambda a: slope(a) / energy(a))],
                  [-mean(lambda a: slope(a) / energy(a)),
                   mean(lambda a: 2 / energy(a))]])
assert np.allclose(Ms, bandM, rtol=1e-6)
q0 = 0.01 / cell
assert abs(-ks_chi(q0)[0, 0].real / q0**2 / Ms[0, 0] - 1) < 1e-3

# exact response and kernel for three ring sizes
exact = {n: averaged(n, U) for n in (3, 4, 5)}
kernel = {n: inv(exact[n][0]) - inv(Ms) for n in exact}
M, chi_sites, runs = exact[5]
F = kernel[5]
schur = lambda A: A[0, 0] - A[0, 1] ** 2 / A[1, 1]
assert abs(F[0, 0] / (1 / schur(M) - 1 / schur(Ms)) - 1) < 1e-8
assert abs(exact[4][0][0, 0] / M[0, 0] - 1) < 0.05      # ring-size error
assert abs(kernel[4][0, 0] - F[0, 0]) < 0.2 * abs(F[0, 0])

# polarizability again, from energies of open chains in a finite field
lam, alpha = 0.2, {}
for n in (4, 5):
    L = 2 * n
    x = d * (np.arange(L) - (L - 1) / 2)
    h = chain(L, None)[0]
    alpha[n] = 2 * (ground(h, U)[0] - ground(h, U, site=lam * x)[0]) / lam**2
open_M = alpha[5] - alpha[4]
assert abs(open_M / M[0, 0] - 1) < 0.08                 # end effects of short chains

# kernel from the density response at small q: 1/q^2 with the predicted factor
table = []
for qa in (0.4, 0.2, 0.1):
    q = qa / cell
    f00 = (inv(ks_chi(q)) - inv(site_chi(chi_sites, q)))[0, 0].real
    table.append((qa, f00, q * q * f00))
# the site response is cut off at half the ring, hence the wide tolerance
assert abs(table[-1][2] / F[0, 0] - 1) < 0.25
assert abs(table[-1][1] / table[-2][1] / 4 - 1) < 0.05

# a finite local kernel: its head drops out, its body acts through local fields
flocal = U / 4                                          # on-site U/2, two sites per cell
Mloc = inv(inv(Ms) + np.diag([0, flocal]))
headonly = inv(inv(ks_chi(q0)) - np.diag([flocal, 0]))[0, 0].real
assert abs(headonly / ks_chi(q0)[0, 0].real - 1) < 1e-3
localq = inv(inv(ks_chi(q0)) - flocal * np.eye(2))[0, 0].real
assert abs(-localq / q0**2 / Mloc[0, 0] - 1) < 2e-3
formula = Ms[0, 0] - Ms[0, 1]**2 * flocal / (1 + Ms[1, 1] * flocal)
assert abs(formula / Mloc[0, 0] - 1) < 1e-8

# dielectric constant from the full small-q matrix with the divergent kernel
T = np.array([-1j * q0, 1.0])
fq = F / np.outer(T, T.conj())
total = inv(inv(ks_chi(q0)) - fq - np.diag([coul / q0**2, 0]))
eps_q = 1 / (1 + coul / q0**2 * total[0, 0].real)
assert abs(eps_q / eps(M) - 1) < 5e-3

# regular part alone, and KS chain with the right periodic density but no xc field
Mreg = inv(inv(Ms) + np.diag([0, F[1, 1]]))
lamG = (M[1, 0] - Ms[1, 0]) / Ms[1, 1]
eps_match = 1 + coul * (Ms[0, 0] + Ms[0, 1] * lamG)
xc_field = -(F @ M)[0, 0]
assert eps(M) < eps(Ms) and F[0, 0] > 0

# fundamental gap of the interacting ring (particle-hole symmetry gives N+1)
gaps = []
for ph, run in ((0.0, runs[0]), (np.pi, runs[2])):
    gaps.append(2 * ground(chain(10, ph)[0], U, n_up=4)[0] + U - 2 * run[3])
gap_exact, gap_ks = min(gaps), 2 * (t1 - t2)
assert gap_exact > gap_ks

# size of neglected effects
V = 1.5
MV = averaged(4, U, V, False)[0]
shift = 0.0025                                          # each site moves toward its t1 bond
bond = np.array([1.0, shift])
eps_bond = [1 + coul * bond @ A @ bond for A in (Ms, M)]
n_sigma, gap_sigma = 8, 14.0
plasma2 = (const.hbar**2 * n_sigma / (cell * area * 1e-27)
           / (const.epsilon_0 * const.m_e))             # (hbar omega_p / e)^2, V^2
chi_sigma = plasma2 / gap_sigma**2
kT = const.k * 300 / const.e
drop = 1e8 * cell * 1e-9                                # 1 MV/cm over one cell

print(f"hoppings t1, t2 = {t1}, {t2} eV; repulsion U = {U} eV")
print(f"cell length = {cell} nm; area per chain = {area} nm^2")
print(f"e^2/(eps0 Omega) = {coul:.2f} eV/nm^2")
print(f"gap: KS = {gap_ks:.3f} eV, interacting 10-site ring = {gap_exact:.3f} eV")
for name, A in (("KS", Ms), ("exact", M)):
    print(f"M {name}: EE = {A[0,0]:.6f} nm^2/eV, EG = {A[0,1]:.5f} nm/eV, "
          f"GG = {A[1,1]:.4f} 1/eV")
    print(f"S {name} (fixed periodic density) = {schur(A):.6f} nm^2/eV")
print(f"F_EE = {F[0,0]:.1f} eV/nm^2, F_EG = {F[0,1]:.2f} eV/nm, F_GG = {F[1,1]:.3f} eV")
print(f"beta = eps0 Omega F_EE/e^2 = {F[0,0]/coul:.4f} (no unit)")
for n in exact:
    print(f"ring of {2*n} sites: eps = {eps(exact[n][0]):.4f}, "
          f"F_EE = {kernel[n][0,0]:.1f} eV/nm^2")
print(f"M_EE from open chains = {open_M:.6f} nm^2/eV")
for qa, f00, prod in table:
    print(f"q*cell = {qa}: kernel head = {f00:.2f} eV, q^2*head = {prod:.1f} eV/nm^2")
print(f"local Hartree-exchange kernel head at every q = {flocal:.2f} eV")
print(f"eps, KS response alone = {eps(Ms):.3f}")
print(f"eps, local Hartree-exchange kernel = {eps(Mloc):.3f}")
print(f"eps, regular part F_GG of exact kernel only = {eps(Mreg):.3f}")
print(f"eps, right periodic density but no xc field = {eps_match:.3f}")
print(f"eps, full kernel (exact for the model) = {eps(M):.3f}")
print(f"eps, full kernel, small-q matrix = {eps_q:.3f}")
print(f"xc field / macroscopic field = {xc_field:.3f}")
print(f"neighbour repulsion V = {V} eV, 8 sites: eps = {eps(MV):.3f}, "
      f"F_EE = {(inv(MV)-inv(Ms))[0,0]:.1f} eV/nm^2")
print(f"unequal bonds {d-2*shift:.3f}/{d+2*shift:.3f} nm: eps KS = {eps_bond[0]:.3f}, "
      f"exact = {eps_bond[1]:.3f}")
print(f"sigma electrons: {n_sigma} per cell, average gap {gap_sigma} eV, "
      f"added eps about {chi_sigma:.1f}")
print(f"thermal factor exp(-KS gap/2kT) at 300 K = {np.exp(-gap_ks/(2*kT)):.1e}")
print(f"energy drop per cell at 1 MV/cm = {drop:.3f} eV")
print("no test failed")
```

Printed output:

```
hoppings t1, t2 = 3.3, 1.7 eV; repulsion U = 6.0 eV
cell length = 0.25 nm; area per chain = 0.15 nm^2
e^2/(eps0 Omega) = 482.54 eV/nm^2
gap: KS = 3.200 eV, interacting 10-site ring = 4.431 eV
M KS: EE = 0.007050 nm^2/eV, EG = -0.05504 nm/eV, GG = 0.6537 1/eV
S KS (fixed periodic density) = 0.002415 nm^2/eV
M exact: EE = 0.002433 nm^2/eV, EG = -0.01765 nm/eV, GG = 0.2393 1/eV
S exact (fixed periodic density) = 0.001130 nm^2/eV
F_EE = 470.7 eV/nm^2, F_EG = 30.41 eV/nm, F_GG = 4.529 eV
beta = eps0 Omega F_EE/e^2 = 0.9755 (no unit)
ring of 6 sites: eps = 2.1587, F_EE = 477.5 eV/nm^2
ring of 8 sites: eps = 2.1735, F_EE = 468.3 eV/nm^2
ring of 10 sites: eps = 2.1738, F_EE = 470.7 eV/nm^2
M_EE from open chains = 0.002417 nm^2/eV
q*cell = 0.4: kernel head = 181.98 eV, q^2*head = 465.9 eV/nm^2
q*cell = 0.2: kernel head = 716.34 eV, q^2*head = 458.5 eV/nm^2
q*cell = 0.1: kernel head = 2854.10 eV, q^2*head = 456.7 eV/nm^2
local Hartree-exchange kernel head at every q = 1.50 eV
eps, KS response alone = 4.402
eps, local Hartree-exchange kernel = 3.295
eps, regular part F_GG of exact kernel only = 2.730
eps, right periodic density but no xc field = 2.883
eps, full kernel (exact for the model) = 2.174
eps, full kernel, small-q matrix = 2.174
xc field / macroscopic field = -0.608
neighbour repulsion V = 1.5 eV, 8 sites: eps = 2.586, F_EE = 535.1 eV/nm^2
unequal bonds 0.120/0.130 nm: eps KS = 4.271, exact = 2.132
sigma electrons: 8 per cell, average gap 14.0 eV, added eps about 1.5
thermal factor exp(-KS gap/2kT) at 300 K = 1.3e-27
energy drop per cell at 1 MV/cm = 0.025 eV
no test failed
```
